**Half-period fringe jump in a graphene p-n-p cavity**

For weak reflection the fringe term of one transverse channel is proportional to q₁q₂ = k_y² − X²/ℓ⁴ and reverses at B* = ħc|k_y|/(eX). Here k_y is the conserved transverse wavenumber, q₁ and q₂ are its kinetic values at the interfaces x = ∓X, and ℓ² = ħc/(eB). The program solves the scattering problem with transfer matrices and asserts agreement with direct integration of the Dirac equation. It also asserts the straight-interface transmission law, the Airy and stationary-phase reflection formulas, the near-zero of one interface reflection close to B*, the phase jump near π, the smallest interface reflection with a gap, and the Berry phase of the momentum loop. For k_y = 0.02 nm⁻¹ and a 100 nm cavity, B* is 0.263 T, and the round-trip phase changes by 3.23 rad between 0.8B* and 1.2B*. The conductance, summed over channels, crosses over gradually: its fringes are displaced by 0.40 of a period at 0.5 T. The program asserts only that this last shift lies between 0.25 and 0.75 of a period.

## Numerical verification

```python
"""Half-period jump of Fabry-Perot fringes in a graphene p-n-p cavity.

Result under test: for weak reflection at transverse wavenumber ky the
fringe term of the
reflection is proportional to q1*q2, where q = ky + x/l^2 is the kinetic
transverse wavenumber at the interfaces x = -X and x = +X, l^2 = hbar/(e B)
(SI form; hbar c/(e B) in Gaussian units). It reverses at B* = hbar |ky|/(e X).
Cavity: U - E = a x^2 - eps, X = sqrt(eps/a), interface slope F = 2 a X.
Right and left movers (a, b) obey a' = i k a + Q b, b' = -i k b + conj(Q) a,
k = (E-U)/(hbar v), Q = q - i gap/(hbar v).
Program units: meV, nm, tesla.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import airy, ai_zeros

speed = 1.0e6                                     # m/s
HV = sc.hbar * speed / sc.e * 1e12                # hbar v, meV nm
FLUX = sc.hbar / sc.e * 1e18                      # hbar/e, T nm^2
curv = 0.04                                       # a, meV/nm^2
eps0 = 100.0                                      # central Fermi energy, meV
X0 = np.sqrt(eps0 / curv)
F0 = 2 * curv * X0
REACH = 120.0                                     # end of integration, nm


def multiply(m, n):
    """Product of matrices [[a, b], [b*, a*]] stored as (a, b)."""
    return (m[0] * n[0] + m[1] * np.conj(n[1]),
            m[0] * n[1] + m[1] * np.conj(n[0]))


def local_modes(k, Q):
    """Unit-current local plane waves; also flags evanescent ends."""
    blocked = k**2 <= np.abs(Q)**2
    Q = np.where(blocked, 0, Q)
    root = np.sqrt(k**2 - np.abs(Q)**2)
    mix = 1j * Q / (k + np.sign(k) * root)
    norm = np.sqrt(1 - np.abs(mix)**2)
    return 1 / norm, mix / norm, blocked


def scatter(potential, ky, field, start, end, gap=0.0, dx=0.5):
    """Return t, r (incidence from left), r_right (incidence from right)."""
    steps = int(round((end - start) / dx))
    h = (end - start) / steps

    def coefficients(x):
        return -potential(x) / HV, ky + x * field / FLUX - 1j * gap / HV

    total = (1.0 + 0j, 0j)
    for n in range(steps):
        k, Q = coefficients(start + (n + 0.5) * h)
        z = (np.abs(Q)**2 - k**2) * h**2
        ch = 1 + z / 2 * (1 + z / 12 * (1 + z / 30 * (1 + z / 56)))
        sh = h * (1 + z / 6 * (1 + z / 20 * (1 + z / 42 * (1 + z / 72))))
        total = multiply((ch + 1j * k * sh, Q * sh), total)
    pl, ql, block_l = local_modes(*coefficients(start))
    pr, qr, block_r = local_modes(*coefficients(end))
    A, B = multiply((pr, -qr), multiply(total, (pl, ql)))
    t = np.where(block_l | block_r, 0, 1 / np.conj(A))
    return t, -np.conj(B) / np.conj(A), B / np.conj(A)


def parabola(eps):
    return lambda x: curv * x**2 - eps


def wrap(angle):
    return (angle + np.pi) % (2 * np.pi) - np.pi


# --- direct integration of the sublattice Dirac equation
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def direct_transmission(eps, ky, field, gap):
    def generator(x):
        q = ky + x * field / FLUX
        inner = (eps - curv * x**2) * np.eye(2) - HV * q * sy - gap * sz
        return 1j / HV * sx @ inner

    def waves(x):
        vectors = np.linalg.eig(generator(x))[1]
        flow = [np.vdot(v, sx @ v).real for v in vectors.T]
        order = np.argsort(flow)[::-1]
        return np.array([vectors[:, i] / np.sqrt(abs(flow[i]))
                         for i in order]).T

    run = solve_ivp(lambda x, y: generator(x) @ y, (REACH, -REACH),
                    waves(REACH)[:, 0], method="DOP853", rtol=1e-9, atol=1e-11)
    incoming = np.linalg.solve(waves(-REACH), run.y[:, -1])[0]
    return 1 / abs(incoming)**2


direct_error = 0.0
for ky, field, gap in [(0.02, 0.3, 0.0), (-0.015, 0.2, 5.0)]:
    t = scatter(parabola(eps0), ky, field, -REACH, REACH, gap, 0.25)[0]
    direct_error = max(direct_error, abs(
        abs(t)**2 - direct_transmission(eps0, ky, field, gap)))
assert direct_error < 2e-3        # midpoint steps of 0.25 nm

# --- one straight interface in a strong field
B_line, k_line = 2.0, 0.02
beta_line = HV * B_line / (F0 * FLUX)
line = lambda x: F0 * x
T_line = abs(scatter(line, k_line, B_line, -150, 150, dx=0.25)[0])**2
T_law = np.exp(-np.pi * HV * k_line**2 / (F0 * (1 - beta_line**2)**1.5))
assert abs(T_line - T_law) < 4e-3  # finite integration range
assert abs(scatter(line, 0.0, B_line, -150, 150, dx=0.25)[1]) < 1e-6


# --- round-trip phase and weak-reflection formulas
def phase(eps):
    return 8 * eps**1.5 / (3 * HV * np.sqrt(curv))


phase_quad = 2 * quad(lambda x: (eps0 - curv * x**2) / HV, -X0, X0)[0]
assert abs(phase_quad - phase(eps0)) < 1e-8
eps = np.linspace(60, 160, 101)
X = np.sqrt(eps / curv)
cA = (2 * curv / HV)**(1 / 3)
ai, aip = airy(-2 * eps / (HV * cA))[:2]
airy_error = stationary_error = 0.0
for ky, field in [(0.002, 0.0), (0.0, 0.03), (0.002, 0.03)]:
    R = abs(scatter(parabola(eps), ky, field, -REACH, REACH, dx=0.25)[1])**2
    s = field / FLUX
    R_airy = (2 * np.pi / cA)**2 * (ky**2 * ai**2 + (s * aip / cA)**2)
    q1, q2 = ky - X * s, ky + X * s
    R_stat = np.pi * HV / (2 * curv * X) * (
        q1**2 + q2**2 + 2 * q1 * q2 * np.sin(phase(eps)))
    airy_error = max(airy_error, np.max(abs(R - R_airy)) / R.max())
    stationary_error = max(stationary_error, np.max(abs(R - R_stat)) / R.max())
assert airy_error < 0.03          # next order in the reflection
assert stationary_error < 0.08    # finite number of wavelengths


# --- the two interfaces separately, at fixed depth
def interfaces(ky, field, gap=0.0):
    t1, _, r1 = scatter(parabola(eps0), ky, field, -REACH, 0.0, gap, 0.25)
    t2, r2, _ = scatter(parabola(eps0), ky, field, 0.0, REACH, gap, 0.25)
    return t1, r1, t2, r2


ky0 = 0.02
B_star = FLUX * ky0 / X0
t1, r1, t2, r2 = interfaces(ky0, 0.3)
T_whole = abs(scatter(parabola(eps0), ky0, 0.3, -REACH, REACH, dx=0.25)[0])**2
assert abs(abs(t1 * t2 / (1 - r1 * r2))**2 - T_whole) < 1e-6
plus, minus = interfaces(ky0, 0.0), interfaces(-ky0, 0.0)
assert abs(plus[3] + minus[3]) < 1e-8 and abs(plus[3]) > 0.1
assert abs(plus[1] * plus[3] - minus[1] * minus[3]) < 1e-8

scan = B_star * np.linspace(0.5, 1.5, 401)
r1_scan = abs(interfaces(ky0, scan)[1])
B_zero, r1_min = scan[np.argmin(r1_scan)], r1_scan.min()
assert abs(B_zero / B_star - 1) < 0.05 and r1_min < 0.03
_, ra, _, rb = interfaces(ky0, B_star * np.array([0.4, 0.8, 1.2]))
trip = np.angle(ra * rb)
change_before = wrap(trip[1] - trip[0])
change_across = (trip[2] - trip[1]) % (2 * np.pi)
assert abs(change_before) < 0.5
assert abs(change_across - np.pi) < 0.5   # smooth phase and curvature remain

gap0 = 5.0
r1_gap = abs(interfaces(ky0, scan, gap0)[1]).min()
r1_gap_law = np.sqrt(1 - np.exp(-np.pi * gap0**2 / (HV * F0)))
assert abs(r1_gap / r1_gap_law - 1) < 0.15 and r1_gap > 5 * r1_min


# --- Berry phase of the momentum-space loop
def berry(ky, field):
    x = np.linspace(-X0, X0, 40001)
    k, q = (eps0 - curv * x**2) / HV, ky + x * field / FLUX
    keep = k**2 > q**2
    p, q = np.sqrt(k[keep]**2 - q[keep]**2), q[keep]
    angle = np.concatenate([np.arctan2(q, p), np.arctan2(q, -p)[::-1]])
    spinor = np.array([np.ones_like(angle), np.exp(1j * angle)]) / np.sqrt(2)
    overlap = np.sum(spinor.conj() * np.roll(spinor, -1, axis=1), axis=0)
    return abs(wrap(np.sum(np.angle(overlap))))


berry_low, berry_high = berry(ky0, 0.1), berry(ky0, 0.5)
assert berry_low < 1e-6 and abs(berry_high - np.pi) < 1e-6

# --- conductance fringes, summed over transverse wavenumbers
ky_grid = np.linspace(-0.1, 0.1, 81)[:, None]
e = (eps - 110) / 50
Phi = phase(eps)
design = np.array([e**0, e, e**2, e**3, np.cos(Phi), np.sin(Phi),
                   e * np.cos(Phi), e * np.sin(Phi)]).T


def fringe(potential, field, reach):
    T = abs(scatter(potential, ky_grid, field, -reach, reach)[0])**2
    G = 4 * 1000 * np.sum(T, axis=0) * (ky_grid[1, 0] - ky_grid[0, 0])
    G = G / (2 * np.pi)                            # e^2/h per um
    fit = np.linalg.lstsq(design, G, rcond=None)[0]
    return fit[4] + 1j * fit[5], G.mean()


fields = [0.0, 0.1, 0.2, 0.3, 0.4, 0.5]
table = [fringe(parabola(eps), B, REACH) for B in fields]
shifts = [(np.angle(z / table[0][0]) / (2 * np.pi)) % 1 for z, _ in table]
assert 0.25 < shifts[-1] < 0.75   # nearer to half a period than to zero

V_out = 100.0


def saturated(x):
    u = curv * x**2 - eps
    return np.where(u > 0, V_out * np.tanh(u / V_out), u)


z_sat = [fringe(saturated, B, 110.0)[0] for B in (0.0, 0.5)]
shift_sat = (np.angle(z_sat[1] / z_sat[0]) / (2 * np.pi)) % 1

# --- sizes of neglected effects
slope = (phase(eps0 + 0.01) - phase(eps0 - 0.01)) / 0.02
kT = lambda temp: sc.k * temp / sc.e * 1e3


def thermal(temp):
    s = np.pi * kT(temp) * slope
    return s / np.sinh(s)


s4 = kT(4.2) * slope
smear = quad(lambda u: np.cos(s4 * u) / (4 * np.cosh(u / 2)**2), -40, 40)[0]
assert abs(smear - thermal(4.2)) < 1e-7
k0 = eps0 / HV
mobility = 50000.0                                # cm^2/(V s), assumed
free_path = sc.hbar * k0 * 1e9 * mobility * 1e-4 / sc.e * 1e9
zeeman = 2 * sc.physical_constants["Bohr magneton"][0] * 0.5 / sc.e * 1e3

print(f"velocity {speed:.1e} m/s; hbar v = {HV:.1f} meV nm")
print(f"a = {curv} meV/nm^2; eps = {eps0:.0f} meV; width 2X = {2*X0:.0f} nm")
print(f"interface slope F = {F0:.2f} meV/nm")
print(f"central wavenumber = {k0:.4f} 1/nm")
print(f"central density = {k0**2/np.pi*1e14:.2e} 1/cm^2")
print(f"transmission width sqrt(F/(pi hbar v)) = "
      f"{np.sqrt(F0/(np.pi*HV)):.4f} 1/nm")
print(f"round-trip phase Phi = {phase(eps0):.2f} rad")
print(f"fringe period in energy = {2*np.pi/slope:.1f} meV")
print(f"direct Dirac check, largest error in T = {direct_error:.1e}")
print(f"straight interface, B = {B_line} T, q = {k_line} 1/nm: "
      f"beta = {beta_line:.3f}")
print(f"  T computed {T_line:.4f}, T from law {T_law:.4f}")
print(f"Airy formula, largest error / largest R = {airy_error:.4f}")
print(f"stationary phase, same measure = {stationary_error:.4f}")
zeros, dzeros = ai_zeros(8)[:2]
for name, roots in [("B=0, oblique", zeros), ("ky=0, in field", dzeros)]:
    depth = -roots * HV * cA / 2
    depth = depth[(depth > 60) & (depth < 160)]
    print(f"weak-reflection zeros, {name}: "
          + " ".join(f"{d:.1f}" for d in depth) + " meV")
    print("  Phi/2pi there: "
          + " ".join(f"{phase(d)/(2*np.pi):.3f}" for d in depth))
print(f"channel ky = {ky0} 1/nm: B* = {B_star:.4f} T")
print(f"  |r1'| smallest at {B_zero:.4f} T, value {r1_min:.4f}")
print(f"  phase change 0.4B* to 0.8B* = {change_before:.3f} rad")
print(f"  phase change 0.8B* to 1.2B* = {change_across:.3f} rad")
print(f"  Berry phase at 0.1 T, 0.5 T = {berry_low:.3f}, {berry_high:.3f} rad")
print(f"  gap term {gap0} meV: smallest |r1'| = {r1_gap:.3f}, "
      f"law {r1_gap_law:.3f}")
print("conductance fringes at eps = 110 meV (window 60-160 meV):")
for B, (z, mean), shift in zip(fields, table, shifts):
    print(f"  B = {B:.1f} T: shift {shift:.3f} period, amplitude "
          f"{abs(z):.3f}, mean {mean:.2f} e^2/h per um")
print(f"outer level saturated at {V_out:.0f} meV: shift at 0.5 T = "
      f"{shift_sat:.3f} period")
print(f"  amplitudes at 0 and 0.5 T = {abs(z_sat[0]):.3f}, "
      f"{abs(z_sat[1]):.3f} e^2/h per um")
print(f"at 0.5 T: beta = {HV*0.5/(F0*FLUX):.3f}, "
      f"central cyclotron radius = {k0*FLUX/0.5:.0f} nm")
print(f"thermal factor at 4.2 K = {thermal(4.2):.3f}, "
      f"at 77 K = {thermal(77):.3f}, at 300 K = {thermal(300):.1e}")
print(f"assumed mobility {mobility:.0f} cm^2/(V s): "
      f"mean free path = {free_path:.0f} nm")
print(f"  round-trip survival exp(-4X/path) = {np.exp(-4*X0/free_path):.2f}")
print(f"Zeeman splitting at 0.5 T (g = 2) = {zeeman:.3f} meV")
print("all good")
```

Running it gives:

```
velocity 1.0e+06 m/s; hbar v = 658.2 meV nm
a = 0.04 meV/nm^2; eps = 100 meV; width 2X = 100 nm
interface slope F = 4.00 meV/nm
central wavenumber = 0.1519 1/nm
central density = 7.35e+11 1/cm^2
transmission width sqrt(F/(pi hbar v)) = 0.0440 1/nm
round-trip phase Phi = 20.26 rad
fringe period in energy = 20.7 meV
direct Dirac check, largest error in T = 7.3e-06
straight interface, B = 2.0 T, q = 0.02 1/nm: beta = 0.500
  T computed 0.7274, T from law 0.7273
Airy formula, largest error / largest R = 0.0082
stationary phase, same measure = 0.0221
weak-reflection zeros, B=0, oblique: 66.6 90.0 110.6 129.5 147.1 meV
  Phi/2pi there: 1.754 2.753 3.752 4.751 5.751
weak-reflection zeros, ky=0, in field: 78.6 100.5 120.2 138.4 155.4 meV
  Phi/2pi there: 2.246 3.247 4.248 5.248 6.248
channel ky = 0.02 1/nm: B* = 0.2633 T
  |r1'| smallest at 0.2607 T, value 0.0074
  phase change 0.4B* to 0.8B* = -0.096 rad
  phase change 0.8B* to 1.2B* = 3.234 rad
  Berry phase at 0.1 T, 0.5 T = 0.000, 3.142 rad
  gap term 5.0 meV: smallest |r1'| = 0.179, law 0.171
conductance fringes at eps = 110 meV (window 60-160 meV):
  B = 0.0 T: shift 0.000 period, amplitude 10.517, mean 40.31 e^2/h per um
  B = 0.1 T: shift 0.023 period, amplitude 8.518, mean 37.25 e^2/h per um
  B = 0.2 T: shift 0.129 period, amplitude 5.211, mean 29.93 e^2/h per um
  B = 0.3 T: shift 0.287 period, amplitude 5.779, mean 21.67 e^2/h per um
  B = 0.4 T: shift 0.357 period, amplitude 7.260, mean 14.55 e^2/h per um
  B = 0.5 T: shift 0.397 period, amplitude 7.083, mean 9.23 e^2/h per um
outer level saturated at 100 meV: shift at 0.5 T = 0.397 period
  amplitudes at 0 and 0.5 T = 10.625, 6.911 e^2/h per um
at 0.5 T: beta = 0.125, central cyclotron radius = 200 nm
thermal factor at 4.2 K = 0.980, at 77 K = 0.022, at 300 K = 9.5e-10
assumed mobility 50000 cm^2/(V s): mean free path = 500 nm
  round-trip survival exp(-4X/path) = 0.67
Zeeman splitting at 0.5 T (g = 2) = 0.058 meV
all good
```
